**Parity of thermal voltages in a Hall measurement**

Four readings with both signs of current I and field B isolate the voltage odd in both, which contains the Hall and Ettingshausen contributions. Nernst and Righi-Leduc voltages cancel when the longitudinal temperature gradient does not depend on the sign of I. If no heat leaves through the faces and side edges of the film, the relative Ettingshausen error is −sTN/(κR), with s the thermopower relative to the leads, T the temperature, N the Nernst coefficient, κ the heat conductivity and R the Hall coefficient. The program asserts that transport integrals agree with a Boltzmann equation solved on an angular grid, and that the parity parts of a finite-element bar agree with the low-field formulas. It also asserts the limits of N, the membrane factor and the heat-diffusion factors. For a model film with one parabolic band, rough parameters in the regime of n-type bismuth telluride and no heat loss from its faces, the output shows an Ettingshausen error of 8.3% of the Hall voltage with fixed end temperatures. With thermally insulated current contacts, Peltier-driven Nernst and Righi-Leduc voltages raise the total error to 22.8%.

## Numerical check

```python
# Result under test: in a Hall measurement with current and field reversed
# (four readings), the part odd in I and odd in B is Hall + Ettingshausen.
# Nernst and Righi-Leduc voltages cancel if the longitudinal temperature
# gradient is independent of the sign of I; Peltier-driven ones survive.
# Axes: current x, voltage y, field z. SI units inside the program.
# R Hall coefficient, N Nernst coefficient (E_y = -N B dT/dx), S thermopower,
# s = S - S_lead, kap thermal conductivity, b = cyclotron frequency * tau,
# tau = tau0*(energy/kT)**r. Voltage = potential at bottom minus top edge.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

e, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e

# Rough parameters in the regime of an n-type bismuth telluride film
T = 300.0
density = 2e25
mobility = 0.015
valleys = 6
mass = 0.3 * m0
r_scatt = -0.5
kap_lattice = 1.2
heat_capacity = 1.2e6
gap = 0.15 * e
S_lead = 2e-6
thick, width, length = 1e-6, 1e-4, 1e-3
current, field, dT_ends = 1e-5, 1.0, 2.0
kap_membrane, t_membrane = 3.0, 0.5e-6
mass_ratio = 4.0
kT = kB * T
j = current / (width * thick)

gl_x, gl_w = np.polynomial.legendre.leggauss(800)


def energy_grid(eta):
    """Nodes and weights for reduced energy x = y**2."""
    top = np.sqrt(max(eta, 0.0) + 50.0)
    y = 0.5 * (gl_x + 1.0) * top
    return y**2, gl_w * top * y


def thermal(z):
    return 0.25 / np.cosh(0.5 * z)**2


def averages(eta, r):
    """Conductivity-weighted moments of h = x**r and u = x - eta."""
    x, wx = energy_grid(eta)
    w = x**(1.5 + r) * thermal(x - eta) * wx
    w = w / w.sum()
    h, u = x**r, x - eta
    mh, mu = w @ h, w @ u
    return mh, mu, w @ (h * u) - mh * mu, w @ (u - mu)**2, w @ (h * (u - mu)**2)


dos = valleys / (2 * np.pi**2) * (2 * mass * kT / hbar**2)**1.5


def electron_density(eta):
    x, wx = energy_grid(eta)
    return dos * np.sum(wx * np.sqrt(x) / (1 + np.exp(x - eta)))


eta = brentq(lambda z: electron_density(z) - density, -10, 20)
x, wx = energy_grid(eta)
tau_mean_over_tau0 = (np.sum(x**(1.5 + r_scatt) * thermal(x - eta) * wx)
                      / np.sum(x**1.5 * thermal(x - eta) * wx))
tau0 = mobility * mass / e / tau_mean_over_tau0


def kinetic(B, with_holes=False):
    """Transport integrals K0, K1, K2 as 2x2 matrices at any field."""
    b = e * B / mass * tau0 * x**r_scatt
    front = dos * 2 / (3 * mass) * tau0 * x**(1.5 + r_scatt) * wx / (1 + b**2)
    bands = [(thermal(x - eta), kT * (x - eta), b)]
    if with_holes:
        z = x + gap / kT + eta
        bands.append((thermal(z), -kT * z, -b))
    result = []
    for n in range(3):
        diag = sum(np.sum(front * f * u**n) for f, u, bb in bands)
        off = sum(np.sum(front * f * u**n * bb) for f, u, bb in bands)
        result.append(np.array([[diag, -off], [off, diag]]))
    return result


def tensors(B, lattice=kap_lattice, with_holes=False):
    """Conductivity, relative thermopower, relative Peltier, heat conductivity."""
    K0, K1, K2 = kinetic(B, with_holes)
    inv = np.linalg.inv(K0)
    one = np.eye(2)
    return (e**2 * K0, -inv @ K1 / (e * T) - S_lead * one,
            -K1 @ inv / e - T * S_lead * one,
            (K2 - K1 @ inv @ K1) / T + lattice * one)


# Boltzmann equation solved on an angular grid, in a strong field
def boltzmann_response(B, drive):
    """Charge and heat flow for a drive along x; drive = energy array."""
    n_phi = 8
    phi = 2 * np.pi * np.arange(n_phi) / n_phi
    diff = np.zeros((n_phi, n_phi))
    for a in range(n_phi):
        for c in range(n_phi):
            if a != c:
                diff[a, c] = 0.5 * (-1)**(a - c) / np.tan((phi[a] - phi[c]) / 2)
    tau = tau0 * x**r_scatt
    speed = np.sqrt(2 * kT * x / mass)
    matrix = np.eye(n_phi) / tau[:, None, None] + e * B / mass * diff
    charge, heat = np.zeros(2), np.zeros(2)
    cosines, cw = np.polynomial.legendre.leggauss(4)
    for ct, weight in zip(cosines, cw):
        vx = speed[:, None] * np.sqrt(1 - ct**2) * np.cos(phi)
        vy = speed[:, None] * np.sqrt(1 - ct**2) * np.sin(phi)
        source = -(thermal(x - eta) / kT * drive)[:, None] * vx
        g = np.linalg.solve(matrix, source[:, :, None])[:, :, 0]
        states = dos * np.sqrt(x) * wx * weight / 2
        for i, v in enumerate((vx, vy)):
            flow = states * np.mean(v * g, axis=1)
            charge[i] += -e * flow.sum()
            heat[i] += np.sum(flow * kT * (x - eta))
    return charge, heat


K0, K1, K2 = kinetic(20.0)
jE, qE = boltzmann_response(20.0, e * np.ones_like(x))
jT, qT = boltzmann_response(20.0, kT * (x - eta) / T)
for found, wanted in ((jE, e**2 * K0[:, 0]), (qE, -e * K1[:, 0]),
                      (jT, e / T * K1[:, 0]), (qT, -K2[:, 0] / T)):
    assert np.allclose(found, wanted, rtol=1e-7, atol=0)
# equality of the cross effects, from two separate solutions
assert np.allclose(qE, -T * jT, rtol=1e-7, atol=0)

# Low-field coefficients from averages
mh, mu, cov, var, hvar = averages(eta, r_scatt)
b_unit = e / mass * tau0
sigma = density * e * mobility
R = -b_unit * mh / sigma
N = kB / e * b_unit * cov
S = -kB / e * mu
s = S - S_lead
kap_el = sigma * (kB / e)**2 * T * var
kap = kap_el + kap_lattice
kap_yx = sigma * (kB / e)**2 * T * b_unit * field * hvar
full_s = tensors(field)[1]
full_kap = tensors(field)[3]
assert abs(-full_s[1, 0] / field / N - 1) < 0.01
assert abs(full_kap[1, 0] / kap_yx - 1) < 0.01

# Limits of the Nernst coefficient in units of (k/e)*Hall mobility
for r in (-0.5, 0.0, 1.5):
    a = averages(-12.0, r)
    assert abs(a[2] / a[0] - r) < 1e-3
    a = averages(60.0, r)
    assert abs(a[2] / a[0] - np.pi**2 * r / (3 * 60.0)) < 0.01 * abs(r) * 0.055 + 1e-8


# Finite elements on a rectangle for any number of coupled fields
def assemble(nx, ny, hx, hy, row_tensors):
    nf = row_tensors[0].shape[0]
    nn = (nx + 1) * (ny + 1)
    pts = 0.5 + np.array([-0.5, 0.5]) / np.sqrt(3)
    grads = np.array([[[-(1 - q) / hx, (1 - q) / hx, q / hx, -q / hx],
                       [-(1 - p) / hy, -p / hy, p / hy, (1 - p) / hy]]
                      for p in pts for q in pts])
    rows, cols, vals = [], [], []
    ix = np.arange(nx)
    for iy, D in enumerate(row_tensors):
        Ke = np.einsum('gki,akbl,glj->aibj', grads, D, grads) * hx * hy / 4
        base = ix * (ny + 1) + iy
        nodes = np.stack([base, base + ny + 1, base + ny + 2, base + 1], axis=1)
        dof = np.concatenate([nodes + f * nn for f in range(nf)], axis=1)
        size = 4 * nf
        rows.append(np.repeat(dof, size, axis=1).ravel())
        cols.append(np.tile(dof, (1, size)).ravel())
        vals.append(np.tile(Ke.reshape(-1), nx))
    return coo_matrix((np.concatenate(vals),
                       (np.concatenate(rows), np.concatenate(cols))),
                      shape=(nf * nn, nf * nn)).tocsr()


NX, NY = 100, 10
shift = length / NX


def bar_reading(I, B, anchored=True, lattice=kap_lattice):
    """Voltage between edge contacts of a bar; top contact shifted along x."""
    sig, th, pel, kp = tensors(B, lattice)
    D = np.zeros((2, 2, 2, 2))
    D[0, :, 0, :] = sig
    D[0, :, 1, :] = sig @ th
    D[1, :, 0, :] = pel @ sig
    D[1, :, 1, :] = pel @ sig @ th + kp
    A = assemble(NX, NY, length / NX, width / NY, [D] * NY)
    nn = (NX + 1) * (NY + 1)
    left = np.arange(NY + 1)
    right = NX * (NY + 1) + left
    known = np.zeros(2 * nn)
    fixed = np.zeros(2 * nn, bool)
    fixed[right] = True
    if anchored:
        fixed[nn + left] = fixed[nn + right] = True
        known[nn + left], known[nn + right] = -dT_ends / 2, dT_ends / 2
    else:
        fixed[nn + (NX // 2) * (NY + 1) + NY // 2] = True
    column = np.full(2 * nn, -1)
    column[left] = 0
    free = np.where(~fixed & (column < 0))[0]
    column[free] = 1 + np.arange(len(free))
    used = np.where(column >= 0)[0]
    P = coo_matrix((np.ones(len(used)), (used, column[used])),
                   shape=(2 * nn, len(free) + 1)).tocsr()
    load = np.zeros(2 * nn)
    load[0] = I / thick
    z = spsolve((P.T @ A @ P).tocsc(), P.T @ (load - A @ known))
    u = P @ z + known
    mid = NX // 2
    return u[mid * (NY + 1)] - u[(mid + 1) * (NY + 1) + NY]


def four_readings(**options):
    return [bar_reading(a * current, c * field, **options)
            for a, c in ((1, 1), (-1, 1), (1, -1), (-1, -1))]


def parity_parts(v):
    pp, mp, pm, mm = v
    return ((pp - mp - pm + mm) / 4, (pp + mp - pm - mm) / 4,
            (pp - mp + pm - mm) / 4, (pp + mp + pm + mm) / 4)


readings = four_readings()
oo, eo, oe, ee = parity_parts(readings)
oo_iso = parity_parts(four_readings(lattice=1e6))[0]
oo_ins = parity_parts(four_readings(anchored=False))[0]

grad = dT_ends / length
V_hall = width * R * field * j
grad_ett = -T * N * field * j / kap
V_ett = width * s * grad_ett
V_nernst = -width * N * field * grad
V_righi = -width * s * kap_yx / kap * grad
grad_peltier = T * s * j / kap
V_pn = -width * N * field * grad_peltier
V_prl = -width * s * kap_yx / kap * grad_peltier

assert abs(oo_iso / V_hall - 1) < 2e-3
assert abs((oo - oo_iso) / V_ett - 1) < 0.02
assert abs(eo / (V_nernst + V_righi) - 1) < 0.01
assert abs(oe / (shift * j / sigma) - 1) < 5e-3
assert abs(ee / (shift * s * grad) - 1) < 5e-3
assert abs((oo_ins - oo_iso) / (V_ett + V_pn + V_prl) - 1) < 0.02
fraction = -s * T * N / (kap * R)
assert abs((oo / oo_iso - 1) / fraction - 1) < 0.02

# Membrane below the film: heat conduction in the cross-section
nx, rows_m, rows_f = 400, 4, 8
ny = rows_m + rows_f
hy = (thick + t_membrane) / ny
assert abs(hy * rows_m - t_membrane) < 1e-12
layers = [k * np.eye(2).reshape(1, 2, 1, 2)
          for k in [kap_membrane] * rows_m + [kap] * rows_f]
A = assemble(nx, ny, width / nx, hy, layers)
edge = np.full(rows_f + 1, hy)
edge[[0, -1]] = hy / 2
load = np.zeros(A.shape[0])
first = np.arange(rows_m, ny + 1)
last = nx * (ny + 1) + first
load[last], load[first] = edge, -edge
theta = np.zeros(A.shape[0])
theta[1:] = spsolve(A[1:, 1:].tocsc(), load[1:])
found = edge @ (theta[last] - theta[first]) / thick / width * kap
membrane_factor = kap * thick / (kap * thick + kap_membrane * t_membrane)
assert abs(found / membrane_factor - 1) < 0.02


# Heat diffusion with loss or storage: theta'' = k2*theta, unit end slopes
def diffusion(k2, span):
    n = 800
    h = span / n
    M = np.zeros((n + 1, n + 1), complex)
    i = np.arange(1, n)
    M[i, i - 1] = M[i, i + 1] = 1.0
    M[i, i] = -2.0 - k2 * h**2
    M[0, 0] = M[n, n] = -1.0 - k2 * h**2 / 2
    M[0, 1] = M[n, n - 1] = 1.0
    rhs = np.zeros(n + 1, complex)
    rhs[0], rhs[n] = h, -h
    t = np.linalg.solve(M, rhs)
    return (t[n] - t[0]) / span, (t[n // 2 + 1] - t[n // 2 - 1]) / (2 * h)


def edge_factor(k2, span):
    z = np.sqrt(k2 + 0j) * span / 2
    return np.tanh(z) / z


frequencies = (100.0, 1000.0, 10000.0)
ac = []
for f in frequencies:
    k2 = 2j * np.pi * f * heat_capacity / kap
    ac.append(edge_factor(k2, width))
    assert abs(diffusion(k2, width)[0] - ac[-1]) < 1e-3
loss = 8 * const.Stefan_Boltzmann * T**3
k2_rad = loss / (kap * thick)
rad_width = edge_factor(k2_rad, width).real
rad_mid = 1 / np.cosh(np.sqrt(k2_rad) * length / 2)
assert abs(diffusion(k2_rad, width)[0] - rad_width) < 1e-4
assert abs(diffusion(k2_rad, length)[1] - rad_mid) < 1e-3


# Sizes of neglected effects
def ett_fraction(B, with_holes):
    sig, th, pel, kp = tensors(B, with_holes=with_holes)
    rho = np.linalg.inv(sig)
    return th[1, 1] * pel[1, 0] / kp[1, 1] / rho[1, 0]


one_band = ett_fraction(field, False)
two_band = ett_fraction(field, True)
assert abs(one_band / fraction - 1) < 0.02
zT = s**2 * sigma * T / kap
nondegenerate = r_scatt * kB / e * zT / s
joule = j**2 / sigma * length**2 / (8 * kap)
inverse = np.array([1.0, 1.0, 1 / mass_ratio])
pairs = np.mean([inverse[i] * inverse[(i + 1) % 3] for i in range(3)])
anisotropy = pairs / np.mean(inverse)**2


def apparent(v):
    return current * field / (e * thick * abs(v)) * 1e-6


print(f"temperature {T:.0f} K; density {density*1e-6:.2e} cm^-3")
print(f"drift mobility {mobility*1e4:.0f} cm2/Vs; scattering exponent r {r_scatt}")
print(f"valleys {valleys}; valley mass {mass/m0:.2f} m_e")
print(f"lattice heat conductivity {kap_lattice:.2f} W/(m K)")
print(f"film: thickness {thick*1e6:.1f} um, width {width*1e6:.0f} um, length {length*1e6:.0f} um")
print(f"current {current*1e6:.0f} uA; field {field:.1f} T; end difference {dT_ends:.1f} K")
print(f"contact misalignment {shift*1e6:.0f} um; lead thermopower {S_lead*1e6:.1f} uV/K")
print(f"current density {j*1e-4:.2f} A/cm2")
print(f"chemical potential / kT {eta:.3f}; conductivity {sigma*1e-2:.1f} S/cm")
print(f"Hall coefficient R {R*1e6:.4f} cm3/C; Hall factor {abs(R)*density*e:.4f}")
print(f"mean omega_c*tau (Hall angle) {b_unit*field*mh:.5f}")
print(f"thermopower S {S*1e6:.2f} uV/K; relative to lead s {s*1e6:.2f} uV/K")
print(f"Nernst coefficient N {N*1e6:.4f} uV/(K T)")
print(f"heat conductivity: electronic {kap_el:.4f}, total {kap:.4f} W/(m K)")
print(f"Righi-Leduc conductivity kap_yx {kap_yx*1e3:.4f} mW/(m K)")
print(f"figure of merit zT with lead-relative thermopower {zT:.4f}")
for name, v in zip(("+I +B", "-I +B", "+I -B", "-I -B"), readings):
    print(f"simulated reading {name}: {v*1e6:.4f} uV")
print(f"part odd I, odd B {oo*1e6:.4f} uV")
print(f"part even I, odd B {eo*1e6:.5f} uV")
print(f"part odd I, even B {oe*1e6:.4f} uV")
print(f"part even I, even B {ee*1e6:.4f} uV")
print(f"two-reading mean of (+,+) and (-,-) {(readings[0]+readings[3])/2*1e6:.4f} uV")
print(f"simulated isothermal Hall voltage {oo_iso*1e6:.4f} uV")
print(f"formula: Hall {V_hall*1e6:.4f} uV; Ettingshausen {V_ett*1e6:.4f} uV")
print(f"formula: Nernst {V_nernst*1e6:.5f} uV; Righi-Leduc {V_righi*1e6:.5f} uV")
print(f"Ettingshausen temperature difference, top minus bottom {grad_ett*width*1e3:.4f} mK")
print(f"Ettingshausen error / Hall voltage {100*fraction:.3f} %")
print(f"apparent density: isothermal {apparent(oo_iso):.4e}, adiabatic {apparent(oo):.4e} cm^-3")
print(f"insulated ends: Peltier end difference {grad_peltier*length:.3f} K")
print(f"insulated ends: Peltier-Nernst {V_pn*1e6:.4f} uV, Peltier-Righi-Leduc {V_prl*1e6:.4f} uV")
print(f"insulated ends: simulated odd-odd part {oo_ins*1e6:.4f} uV")
print(f"insulated ends: total error / Hall voltage {100*(oo_ins/oo_iso-1):.3f} %")
print(f"membrane: {t_membrane*1e6:.1f} um, {kap_membrane:.1f} W/(m K); error factor {membrane_factor:.4f}")
print(f"volumetric heat capacity {heat_capacity*1e-6:.2f} J/(cm3 K)")
for f, a in zip(frequencies, ac):
    print(f"AC {f:.0f} Hz: in-phase error factor {a.real:.4f}, magnitude {abs(a):.4f}")
print(f"radiation, both black faces: Ettingshausen factor {rad_width:.4f}")
print(f"radiation: Peltier gradient factor at mid-bar {rad_mid:.4f}")
print(f"Joule heating at mid-bar, no radiation {joule*1e3:.3f} mK")
print(f"error if nondegenerate law were used {100*nondegenerate:.3f} %")
print(f"gap {gap/e:.2f} eV, mirror hole band: error {100*two_band:.3f} % (one band {100*one_band:.3f} %)")
print(f"mass ratio {mass_ratio:.0f}: Hall coefficient factor {anisotropy:.4f}")
print("done: every assertion held")
```

It prints:

```
temperature 300 K; density 2.00e+19 cm^-3
drift mobility 150 cm2/Vs; scattering exponent r -0.5
valleys 6; valley mass 0.30 m_e
lattice heat conductivity 1.20 W/(m K)
film: thickness 1.0 um, width 100 um, length 1000 um
current 10 uA; field 1.0 T; end difference 2.0 K
contact misalignment 10 um; lead thermopower 2.0 uV/K
current density 10.00 A/cm2
chemical potential / kT 0.070; conductivity 480.7 S/cm
Hall coefficient R -0.3536 cm3/C; Hall factor 1.1330
mean omega_c*tau (Hall angle) 0.01699
thermopower S -200.25 uV/K; relative to lead s -202.25 uV/K
Nernst coefficient N -0.6947 uV/(K T)
heat conductivity: electronic 0.2335, total 1.4335 W/(m K)
Righi-Leduc conductivity kap_yx 3.6671 mW/(m K)
figure of merit zT with lead-relative thermopower 0.4114
simulated reading +I +B: 13.1742 uV
simulated reading -I +B: -20.7803 uV
simulated reading +I -B: 20.3476 uV
simulated reading -I -B: -28.9224 uV
part odd I, odd B -3.8289 uV
part even I, odd B 0.24218 uV
part odd I, even B 20.8061 uV
part even I, even B -4.0452 uV
two-reading mean of (+,+) and (-,-) -7.8741 uV
simulated isothermal Hall voltage -3.5352 uV
formula: Hall -3.5358 uV; Ettingshausen -0.2940 uV
formula: Nernst 0.13894 uV; Righi-Leduc 0.10347 uV
Ettingshausen temperature difference, top minus bottom 1.4538 mK
Ettingshausen error / Hall voltage 8.316 %
apparent density: isothermal 1.7656e+19, adiabatic 1.6301e+19 cm^-3
insulated ends: Peltier end difference -4.233 K
insulated ends: Peltier-Nernst -0.2940 uV, Peltier-Righi-Leduc -0.2190 uV
insulated ends: simulated odd-odd part -4.3415 uV
insulated ends: total error / Hall voltage 22.809 %
membrane: 0.5 um, 3.0 W/(m K); error factor 0.4887
volumetric heat capacity 1.20 J/(cm3 K)
AC 100 Hz: in-phase error factor 0.8204, magnitude 0.8891
AC 1000 Hz: in-phase error factor 0.1920, magnitude 0.2745
AC 10000 Hz: in-phase error factor 0.0617, magnitude 0.0872
radiation, both black faces: Ettingshausen factor 0.9929
radiation: Peltier gradient factor at mid-bar 0.4401
Joule heating at mid-bar, no radiation 18.142 mK
error if nondegenerate law were used 8.765 %
gap 0.15 eV, mirror hole band: error 6.609 % (one band 8.309 %)
mass ratio 4: Hall coefficient factor 0.8889
done: every assertion held
```
